# Crossed Andreev reflection against elastic cotunnelling: cancellation and spin-polarized leads: verification in Python

```python
# Result under test: below the gap of a singlet superconductor, elastic
# cotunnelling (EC) and crossed Andreev reflection (CAR) between weak contacts
# A and B have averages proportional to 1 + PA.PB and 1 - PA.PB, with the same
# prefactor.  The nonlocal conductance dI_A/dV_B = (e^2/h)(CAR - EC) therefore
# averages to zero unless both leads are spin polarized.
# Symbols: gap = pair potential, E = energy from the Fermi level,
# omega = sqrt(gap^2 - E^2), gamma = lead broadening, P = lead polarization.
# Lattice models use hopping = 1, lattice spacing = 1, hbar = 1.
import numpy as np
from scipy import constants as const
from scipy import sparse
from scipy.integrate import quad
from scipy.linalg import block_diag

# ---------- clean superconducting chain, inverted from its definition ----------
n_sites, site_a, mu, gap = 500, 190, -0.7, 0.1
distances = np.arange(1, 121)
window = np.exp(-0.5 * ((distances - 60) / 8.0) ** 2)
window /= window.sum()
singlet = np.array([[0.0, 1.0], [-1.0, 0.0]])
zero2 = np.zeros((2, 2))
# local basis: electron up, electron down, hole up, hole down
pairing = np.block([[zero2, singlet], [singlet.T, zero2]])
chain = (-mu * np.eye(n_sites) - np.eye(n_sites, k=1) - np.eye(n_sites, k=-1))
bdg = (np.kron(chain, np.diag([1.0, 1.0, -1.0, -1.0]))
       + gap * np.kron(np.eye(n_sites), pairing))


def lead(gamma, polarization=(0.0, 0.0)):
    """Electron and hole broadening; polarization = (x, z) components."""
    px, pz = polarization
    electron = gamma * np.array([[1 + pz, px], [px, 1 - pz]], dtype=complex)
    return block_diag(electron, electron.conj())


def dressed(bare, x, lead_a, lead_b):
    """Green function on the two contact sites, leads kept to all orders."""
    index = np.r_[4 * site_a:4 * site_a + 4,
                  4 * (site_a + x):4 * (site_a + x) + 4]
    g = bare[np.ix_(index, index)]
    self_energy = -0.5j * block_diag(lead_a, lead_b)
    return np.linalg.solve(np.eye(8) - g @ self_energy, g)


def probabilities(bare, x, lead_a, lead_b):
    full = dressed(bare, x, lead_a, lead_b)
    ee, he = full[0:2, 4:6], full[2:4, 4:6]
    ec = np.trace(lead_a[:2, :2] @ ee @ lead_b[:2, :2] @ ee.conj().T).real
    car = np.trace(lead_a[2:, 2:] @ he @ lead_b[:2, :2] @ he.conj().T).real
    return ec, car


def averages(bare, lead_a, lead_b):
    table = np.array([probabilities(bare, x, lead_a, lead_b)
                      for x in distances])
    return window @ table, table


def balance(pair):
    return (pair[1] - pair[0]) / (pair[1] + pair[0])


weak = 0.005
print(f"chain: gap {gap:.2f}, chemical potential {mu:.2f} (units of hopping)")
print(f"chain: weak lead broadening {weak:.3f} (units of hopping)")
bare_at = {}
for energy in (0.0, 0.06):
    bare = np.linalg.inv(energy * np.eye(4 * n_sites) - bdg)
    bare_at[energy] = bare
    omega = np.sqrt(gap**2 - energy**2)
    k_pole = np.arccos(-(mu + 1j * omega) / 2)
    v_pole = 2 * np.sin(k_pole)
    wave = np.exp(1j * k_pole * distances) / v_pole
    normal_formula = -((energy + 1j * omega) * wave).real / omega
    pair_formula = -(gap * wave).real / omega
    normal = bare[4 * site_a, 4 * (site_a + distances)]
    pair = bare[4 * site_a, 4 * (site_a + distances) + 3]
    assert np.max(abs(normal - normal_formula)) < 1e-5
    assert np.max(abs(pair - pair_formula)) < 1e-5
    mean, table = averages(bare, lead(weak), lead(weak))
    single = (table[:, 1] - table[:, 0]) / table.sum(axis=1)
    assert single.max() > 0.9 and single.min() < -0.9
    assert abs(balance(mean)) < 1e-4
    print(f"E = {energy:.2f}: (CAR-EC)/(CAR+EC) at single distances "
          f"{single.min():.3f} to {single.max():.3f}")
    print(f"E = {energy:.2f}: averaged EC {mean[0]:.4e}, CAR {mean[1]:.4e}")
    print(f"E = {energy:.2f}: averaged balance {balance(mean):.1e}")

# ---------- spin polarized leads ----------
bare = bare_at[0.0]
angle = np.pi / 3
cases = [("only A polarized", (0, 0.6), (0, 0)),
         ("parallel", (0, 0.6), (0, 0.6)),
         ("antiparallel", (0, 0.6), (0, -0.6)),
         ("at 60 degrees", (0, 0.6),
          (0.6 * np.sin(angle), 0.6 * np.cos(angle))),
         ("full, parallel", (0, 1.0), (0, 1.0))]
for name, pol_a, pol_b in cases:
    mean, _ = averages(bare, lead(weak, pol_a), lead(weak, pol_b))
    assert abs(balance(mean) + np.dot(pol_a, pol_b)) < 1e-4
    print(f"P = {pol_a[1]:.1f}, {name}: balance {balance(mean):+.4f}")

# ---------- current sign and size from lead occupations ----------
# A small bias on B changes occupations only for -V < E < V.
lead_a, lead_b = lead(0.2, (0, 0.5)), lead(0.2, (0.3, 0.4))
for x in (20, 21, 22):
    full = dressed(bare, x, lead_a, lead_b)
    current = 0.0
    for filling_a in (0.0, 1.0):   # energies just above, just below zero
        filling = np.diag([filling_a] * 4 + [1.0, 1.0, 0.0, 0.0])
        broad = block_diag(lead_a, lead_b)
        sigma_in = 1j * filling @ broad
        sigma_out = -1j * (np.eye(8) - filling) @ broad
        g_in = full @ sigma_in @ full.conj().T
        g_out = full @ sigma_out @ full.conj().T
        current += np.trace((sigma_in[:4, :4] @ g_out[:4, :4]
                             - sigma_out[:4, :4] @ g_in[:4, :4])[:2, :2]).real
    ec, car = probabilities(bare, x, lead_a, lead_b)
    assert abs(current - (car - ec)) < 1e-9 * (car + ec) + 1e-13

# ---------- absolute prefactor from normal tunnel conductances ----------
v_fermi = 2 * np.sin(np.arccos(-mu / 2))
reflection = 1 - weak / (v_fermi + weak / 2)
tunnel_conductance = 2 * (1 - reflection**2)       # units e^2/h
density = 1 / (np.pi * v_fermi)                     # per spin and site
dwell = np.exp(-2 * gap * distances / v_fermi) / (2 * v_fermi)
predicted = window @ dwell * tunnel_conductance**2 / (8 * np.pi * density)
mean, _ = averages(bare, lead(weak), lead(weak))
assert abs(mean[0] / predicted - 1) < 0.03
print(f"averaged EC over travel-time formula {mean[0] / predicted:.4f}")

# ---------- higher tunnelling order ----------
excess = []
for gamma in (0.2, 0.1):
    mean, _ = averages(bare, lead(gamma), lead(gamma))
    excess.append(-balance(mean))
    contact = lead(gamma)
    local = dressed(bare, 60, contact, contact)[2:4, 0:2]
    andreev = gamma**2 * np.sum(abs(local)**2) / 2
    beta = gamma / (2 * v_fermi)
    formula = 4 * beta**2 / (1 + beta**2)**2
    assert abs(excess[-1] / andreev - 1) < 0.08
    assert abs(excess[-1] / formula - 1) < 0.08
    print(f"broadening {gamma:.1f}: EC excess {excess[-1]:.5f}, "
          f"local Andreev probability {andreev:.5f}")
assert abs(excess[0] / excess[1] - 4) < 0.2
print(f"EC excess ratio on halving the broadening {excess[0]/excess[1]:.3f}")

# ---------- disordered square lattice at E = 0 ----------
side, mu_2d, gap_2d, disorder, samples = 36, -1.5, 0.5, 3.0, 6
ring = sparse.diags([np.ones(side - 1), np.ones(side - 1)], [1, -1]).tolil()
ring[0, side - 1] = ring[side - 1, 0] = 1
ring = ring.tocsr()
unit = sparse.identity(side, format="csr")
hopping = -(sparse.kron(ring, unit) + sparse.kron(unit, ring)).tocsr()
coordinate = np.arange(side)
separation = abs(coordinate[:, None] - coordinate[None, :])
separation = np.minimum(separation, side - separation).astype(float)
ones = np.ones((side, side))
square = 0.5 * (np.kron(separation**2, ones) + np.kron(ones, separation**2))
rng = np.random.default_rng(7)
moment_normal = moment_pair = 0.0
for _ in range(samples):
    site_energy = disorder * (rng.random(side**2) - 0.5) - mu_2d
    ham = (hopping + sparse.diags(site_energy)).tocsr()
    resolvent = np.linalg.inv((ham @ ham).toarray()
                              + gap_2d**2 * np.eye(side**2))
    moment_pair += np.sum(square * (gap_2d * resolvent)**2)
    moment_normal += np.sum(square * (ham @ resolvent)**2)
moment_pair /= samples * side**2
moment_normal /= samples * side**2
k = 2 * np.pi * (np.arange(600) + 0.5) / 600
band = -2 * np.cos(k)[:, None] - 2 * np.cos(k)[None, :] - mu_2d
shell = np.exp(-0.5 * (band / 0.1)**2) / (0.1 * np.sqrt(2 * np.pi))
density_2d = shell.mean()
density_v2 = np.mean(shell * 4 * np.sin(k)[:, None]**2)
rate = 2 * np.pi * density_2d * disorder**2 / 12
decay = 2 * gap_2d
walk = 2 * np.pi * density_v2 / (decay**2 * (decay + rate))
no_scattering = 2 * np.pi * density_v2 / decay**3
assert abs(moment_normal / moment_pair - 1) < 0.10   # finite sample, finite gap
assert abs(moment_pair / walk - 1) < 0.20            # Born scattering time
assert abs(moment_pair / no_scattering - 1) > 0.20
print(f"disordered lattice: EC/CAR second moments "
      f"{moment_normal / moment_pair:.3f}")
print(f"disordered lattice: CAR moment over random-walk value "
      f"{moment_pair / walk:.3f}")
print(f"disordered lattice: CAR moment over small-gap formula without scattering "
      f"{moment_pair / no_scattering:.3f}")

# ---------- aluminium wire, rough typical values ----------
e, h, hbar = const.e, const.h, const.hbar
gap_ev, diffusion, resistivity = 2.0e-4, 50e-4, 4.0e-8
width, thickness, spacing = 60e-9, 25e-9, 200e-9
conductance_a = conductance_b = 1.0e-3
pol, temperature, bias = 0.4, 0.1, 2.0e-5
contact_length, spin_time, fermi_speed, line_impedance = 60e-9, 1e-10, 2e6, 50.
area = width * thickness


def wire(energy_ev):
    """Decay length, its resistance, and EC + CAR conductance."""
    om = np.sqrt(gap_ev**2 - energy_ev**2)
    length = np.sqrt(hbar * diffusion / (2 * om * e))
    res = resistivity * length / area
    total = (conductance_a * conductance_b * res / 2
             * np.exp(-spacing / length) * gap_ev**2 / om**2)
    return length, res, total


length, res, total = wire(0.0)
ec_parallel = total * (1 + pol**2) / 2
car_parallel = total * (1 - pol**2) / 2
net_parallel = car_parallel - ec_parallel
# independent road: integrate the diffusion probability over travel time
time_unit = hbar / (2 * gap_ev * e)
ratio = spacing / length
integral = quad(lambda u: np.exp(-ratio**2 / (4 * u) - u)
                / np.sqrt(4 * np.pi * u), 0, np.inf)[0]
density_al = 1 / (2 * resistivity * e**2 * diffusion)
micro = (h / e**2 * conductance_a * conductance_b * (1 + pol**2)
         / (8 * np.pi * density_al * hbar)
         * time_unit / length * integral / area)
assert abs(micro / ec_parallel - 1) < 1e-6

current = quad(lambda v: -pol**2 * wire(v)[2], 0, bias)[0]
bias_shift = wire(bias)[2] / total - 1
kt = const.k * temperature / e
thermal = quad(lambda y: 2 * np.cosh(y) * gap_ev / (4 * kt)
               / np.cosh(gap_ev * np.cosh(y) / (2 * kt))**2, 0, 3)[0]
spin_length = length / np.sqrt(1 + hbar / (2 * gap_ev * e * spin_time))
spin_factor = (spin_length / length
               * np.exp(spacing / length - spacing / spin_length))
half = contact_length / (2 * length)
size_factor = (np.sinh(half) / half)**2
mean_free_path = 3 * diffusion / fermi_speed
assert mean_free_path < 0.2 * length and width < length

print(f"Al wire: gap {gap_ev:.1e} eV, diffusion {diffusion*1e4:.0f} cm2/s")
print(f"Al wire: resistivity {resistivity*1e8:.1f} microohm cm")
print(f"Al wire: width {width*1e9:.0f} nm, thickness {thickness*1e9:.0f} nm")
print(f"contacts: centre spacing {spacing*1e9:.0f} nm, "
      f"length {contact_length*1e9:.0f} nm")
print(f"contacts: normal conductance {conductance_a:.1e} S each, P {pol:.1f}")
print(f"decay length {length*1e9:.1f} nm, its resistance {res:.3f} ohm")
print(f"distance factor exp(-R/lambda) {np.exp(-ratio):.4f}")
print(f"unpolarized: EC = CAR = {total/2:.3e} S")
print(f"parallel: EC {ec_parallel:.3e} S, CAR {car_parallel:.3e} S")
print(f"net dI_A/dV_B: parallel {net_parallel:.3e} S, "
      f"antiparallel {-net_parallel:.3e} S")
print(f"current I_A, parallel, at V_B = {bias:.1e} V: {current:.3e} A")
print(f"neglected: finite bias changes conductance by {100*bias_shift:.2f} %")
print(f"neglected: zero-bias thermal quasiparticle conductance fraction {thermal:.1e} "
      f"at {temperature:.1f} K")
print(f"neglected: spin relaxation ({spin_time*1e12:.0f} ps) lowers net by "
      f"{100*(1-spin_factor):.1f} %")
print(f"neglected: contact length raises signal by {100*(size_factor-1):.1f} %")
print(f"neglected: higher-order tunnelling parameter (enters squared) {conductance_a*res:.1e}")
print(f"neglected: environment parameter 2Z/(h/e2), Z = {line_impedance:.0f} "
      f"ohm: {2*line_impedance*e**2/h:.1e}")
print(f"mean free path {mean_free_path*1e9:.1f} nm "
      f"(Fermi speed {fermi_speed:.1e} m/s)")
print("every check passed")
```

Output:

```
chain: gap 0.10, chemical potential -0.70 (units of hopping)
chain: weak lead broadening 0.005 (units of hopping)
E = 0.00: (CAR-EC)/(CAR+EC) at single distances -0.999 to 0.999
E = 0.00: averaged EC 1.6958e-08, CAR 1.6958e-08
E = 0.00: averaged balance -7.1e-06
E = 0.06: (CAR-EC)/(CAR+EC) at single distances -0.999 to 0.998
E = 0.06: averaged EC 8.3618e-08, CAR 8.3617e-08
E = 0.06: averaged balance -7.1e-06
P = 0.6, only A polarized: balance -0.0000
P = 0.6, parallel: balance -0.3600
P = 0.6, antiparallel: balance +0.3600
P = 0.6, at 60 degrees: balance -0.1800
P = 1.0, full, parallel: balance -1.0000
averaged EC over travel-time formula 1.0055
broadening 0.2: EC excess 0.01129, local Andreev probability 0.01129
broadening 0.1: EC excess 0.00283, local Andreev probability 0.00283
EC excess ratio on halving the broadening 3.983
disordered lattice: EC/CAR second moments 1.007
disordered lattice: CAR moment over random-walk value 1.007
disordered lattice: CAR moment over small-gap formula without scattering 0.638
Al wire: gap 2.0e-04 eV, diffusion 50 cm2/s
Al wire: resistivity 4.0 microohm cm
Al wire: width 60 nm, thickness 25 nm
contacts: centre spacing 200 nm, length 60 nm
contacts: normal conductance 1.0e-03 S each, P 0.4
decay length 90.7 nm, its resistance 2.419 ohm
distance factor exp(-R/lambda) 0.1103
unpolarized: EC = CAR = 6.668e-08 S
parallel: EC 7.734e-08 S, CAR 5.601e-08 S
net dI_A/dV_B: parallel -2.134e-08 S, antiparallel 2.134e-08 S
current I_A, parallel, at V_B = 2.0e-05 V: -4.293e-13 A
neglected: finite bias changes conductance by 1.83 %
neglected: zero-bias thermal quasiparticle conductance fraction 1.0e-09 at 0.1 K
neglected: spin relaxation (100 ps) lowers net by 2.6 %
neglected: contact length raises signal by 3.7 %
neglected: higher-order tunnelling parameter (enters squared) 2.4e-03
neglected: environment parameter 2Z/(h/e2), Z = 50 ohm: 3.9e-03
mean free path 7.5 nm (Fermi speed 2.0e+06 m/s)
every check passed
```
